# Transparent impurity pairs in a random delta comb: verification in Python

```python
# Result under test: in a delta comb with randomly placed identical impurity pairs,
# a pair does not reflect host Bloch waves exactly where the trace of the impurity
# cell matrix vanishes, provided that this energy lies inside a host band.
# Symbols: a period; lam strength of a delta (eV nm); beta = m lam a / hbar^2;
# x = k a; s = x^2 = E/E0 with E0 = hbar^2/(2 m a^2); half trace = cos x + beta sin x / x;
# q host Bloch phase per cell; nu^2 = R/T of one impurity; p chance that an element is a pair.
# Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
mu_well, mu_barrier, gap = 0.067, 0.092, 1.5                 # rough GaAs / AlGaAs values
a, height, w_host, w_imp = 10.0, 0.25, 0.8, 1.6
p, n_cells = 0.3, 200
hbar2_over_m = hbar2_over_me / mu_well
E0 = hbar2_over_m / (2 * a**2)


def to_beta(lam):
    return lam * a / hbar2_over_m


lam_host, lam_imp = height * w_host, height * w_imp
b_host, b_imp = to_beta(lam_host), to_beta(lam_imp)


def half_trace(s, beta):
    z = np.sqrt(s + 0j)
    return (np.cos(z) + beta * np.sin(z) / z).real


def first_zero(f, grid=np.linspace(0.005, 0.080, 31)):
    values = [f(e) for e in grid]
    for i in range(len(grid) - 1):
        if values[i] * values[i + 1] < 0:
            return brentq(f, grid[i], grid[i + 1], xtol=1e-15)
    raise ValueError("no zero on the grid")


def scatter(E, betas):
    """Lippmann-Schwinger equation for deltas between flat leads: psi at deltas, T."""
    x = np.sqrt(E / E0)
    j = np.arange(len(betas))
    g = -1j * np.asarray(betas) / x
    kernel = np.exp(1j * x * abs(j[:, None] - j[None, :])) * g[None, :]
    psi = np.linalg.solve(np.eye(len(j)) - kernel, np.exp(1j * x * j))
    t = 1 + np.sum(g * np.exp(-1j * x * j) * psi)
    return psi, abs(t)**2


def bloch_parts(psi, site, q):
    j = np.array([site, site + 1])
    basis = np.column_stack([np.exp(1j * q * j), np.exp(-1j * q * j)])
    return np.linalg.solve(basis, psi[j])


def reflection_ratio(E, count):
    """R/T of host Bloch waves at `count` adjacent impurities, from the full solution."""
    betas = [b_host] * 12 + [b_imp] * count + [b_host] * 12
    psi, _ = scatter(E, betas)
    q = np.arccos(half_trace(E / E0, b_host))
    A, B = bloch_parts(psi, 5, q)
    C, D = bloch_parts(psi, 12 + count + 3, q)
    pair = np.linalg.solve([[A, B], [np.conj(B), np.conj(A)]], [C, np.conj(D)])
    return abs(pair[1])**2


def bloch_data(E):
    c, ci = half_trace(E / E0, b_host), half_trace(E / E0, b_imp)
    q = np.arccos(c)
    return c, ci, q, (ci - c) / np.sin(q)


def weak_rate(E):
    """Growth rate of the amplitude per cell for weakly reflecting random pairs."""
    c, ci, q, nu = bloch_data(E)
    diag = 2 * ci * (1 - 1j * nu) * np.exp(1j * q) - 1
    turn = (diag / abs(diag))**2
    memory = (turn / (1 - p * turn - (1 - p) * np.exp(2j * q))).real
    return p * (2 * ci * nu)**2 * (0.5 + p * memory) / (1 + p)


def random_rate(E, prob=p, run=2, rough=0.0, steps=4000, chains=2000, seed=1):
    """Growth rate per cell of random chains, propagated cell by cell."""
    rng = np.random.default_rng(seed)
    x = np.sqrt(E / E0)
    c, s = np.cos(x), np.sin(x) / x
    angle = rng.uniform(0, 2 * np.pi, chains)
    u, v = np.cos(angle), np.sin(angle)
    total, cells = 0.0, 0

    def cell(u, v, beta):
        if rough:
            beta = beta + rough * rng.standard_normal(chains)
        un = c * u + s * v
        return un, -x * x * s * u + c * v + 2 * beta * un

    for step in range(-300, steps):
        if step % 50 == 0:
            norm = np.hypot(u, v)
            u, v = u / norm, v / norm
            if step > 0:
                total += np.log(norm).sum()
        imp = rng.random(chains) < prob
        u, v = cell(u, v, np.where(imp, b_imp, b_host))
        if run == 2:
            u2, v2 = cell(u, v, b_imp)
            u, v = np.where(imp, u2, u), np.where(imp, v2, v)
        if step >= 0:
            cells += chains + (run - 1) * int(imp.sum())
    return (total + np.log(np.hypot(u, v)).sum()) / cells


# ---- resonance and host band
Ec = first_zero(lambda e: half_trace(e / E0, b_imp))
E_low = first_zero(lambda e: half_trace(e / E0, b_host) - 1)
E_top = first_zero(lambda e: half_trace(e / E0, b_host) + 1)
c, ci, q, nu = bloch_data(Ec)
x = np.sqrt(Ec / E0)
assert E_low < Ec < E_top

# ---- recurrence between neighbouring deltas, on a random chain
rng = np.random.default_rng(7)
betas = rng.uniform(-2, 4, 30)
psi, _ = scatter(0.03, betas)
residual = psi[2:] + psi[:-2] - 2 * half_trace(0.03 / E0, betas[1:-1]) * psi[1:-1]
assert np.max(abs(residual)) < 1e-9 * np.max(abs(psi))

# ---- reflection of one impurity and of a pair
for e in (0.022, 0.030, 0.040, 0.050):
    _, ce, _, ne = bloch_data(e)
    assert abs(reflection_ratio(e, 1) / ne**2 - 1) < 1e-7
    assert abs(reflection_ratio(e, 2) / (2 * ce * ne)**2 - 1) < 1e-7
E_min = minimize_scalar(lambda e: reflection_ratio(e, 2), bounds=(0.030, 0.045),
                        method="bounded", options={"xatol": 1e-10}).x
assert abs(E_min - Ec) < 1e-6

# ---- a random chain: same transmission as its host cells alone, uniform modulus
is_pair = rng.random(150) < p
chain = [b_host] * 4
for flag in is_pair:
    chain += [b_imp, b_imp] if flag else [b_host]
chain += [b_host] * 4
n_host = chain.count(b_host)
psi, T_chain = scatter(Ec, chain)
T_host = scatter(Ec, [b_host] * n_host)[1]
assert abs(T_chain - T_host) < 1e-8
A, B = bloch_parts(psi, 0, q)
wave = np.conj(A) * psi - B * np.conj(psi)      # only one Bloch wave on the left
modulus_spread = np.ptp(abs(wave)) / np.mean(abs(wave))
assert modulus_spread < 1e-7
T_off = scatter(Ec - 0.006, chain)[1]
T_host_off = scatter(Ec - 0.006, [b_host] * n_host)[1]
assert T_off < 0.5 * T_host_off

# ---- closed form of the band proviso, both signs of strength and energy
inside = outside = 0
grid = np.linspace(-40.03, 150.0, 500)
for _ in range(80):
    bh, bi = rng.uniform(-6, 6, 2)
    f = half_trace(grid, bi)
    for i in np.nonzero(f[:-1] * f[1:] < 0)[0]:
        root = brentq(half_trace, grid[i], grid[i + 1], args=(bi,), xtol=1e-14)
        in_band = abs(half_trace(root, bh)) < 1
        assert in_band == (root > bh * (bh - 2 * bi))
        inside, outside = inside + in_band, outside + (not in_band)
assert inside > 10 and outside > 10

# ---- resonance in a host gap: transmission decays with the number of host cells
lam_gap_host, lam_gap_imp = 0.60, 0.10
gh, gi = to_beta(lam_gap_host), to_beta(lam_gap_imp)
E_gap = first_zero(lambda e: half_trace(e / E0, gi))
c_gap = half_trace(E_gap / E0, gh)
assert abs(c_gap) > 1
T_six = scatter(E_gap, ([gh] * 2 + [gi] * 2) * 3)[1]
T_ten = scatter(E_gap, ([gh] * 2 + [gi] * 2) * 5)[1]
decay = -np.log(T_ten / T_six) / 8
assert abs(decay - np.arccosh(abs(c_gap))) < 1e-4

# ---- localization near the resonance (tolerances: sampling noise, next order in R/T)
rate_c = random_rate(Ec)
assert abs(rate_c) < 5e-5
d = 0.001
mc_minus, mc_plus = random_rate(Ec - d, seed=2), random_rate(Ec + d, seed=3)
assert abs(mc_minus / weak_rate(Ec - d) - 1) < 0.06
assert abs(mc_plus / weak_rate(Ec + d) - 1) < 0.06
h = 1e-6
slope = (half_trace((Ec + h) / E0, b_imp) - half_trace((Ec - h) / E0, b_imp)) / (2 * h)
quadratic = p / (2 * (1 - p**2)) * (2 * slope * nu)**2
assert abs((mc_minus + mc_plus) / 2 / (quadratic * d**2) - 1) < 0.10
edge_lo = brentq(lambda e: weak_rate(e) - 1 / n_cells, Ec - 0.006, Ec)
edge_hi = brentq(lambda e: weak_rate(e) - 1 / n_cells, Ec, Ec + 0.006)
mc_lo, mc_hi = random_rate(edge_lo, seed=4), random_rate(edge_hi, seed=5)
assert abs(mc_lo * n_cells - 1) < 0.10 and abs(mc_hi * n_cells - 1) < 0.10
mc_far = random_rate(Ec - 0.006, seed=6)
fraction = 2 * p / (1 + p)
mc_single = random_rate(Ec, prob=fraction, run=1, seed=8)
assert mc_single > 0.01

# ---- thickness errors of every barrier, taken as errors of the delta strengths
w_error = 0.1
sigma = to_beta(height * w_error)
rough_formula = 0.5 * (sigma * np.sin(x) / (x * np.sin(q)))**2
mc_rough = random_rate(Ec, rough=sigma, seed=9)
assert abs(mc_rough / rough_formula - 1) < 0.08


# ---- square barriers, barrier mass, nonparabolic well, in-plane motion
def square_cell(E, width, U, mw, mb):
    def piece(length, V, mu):
        return expm(length * np.array([[0, mu], [2 * (V - E) / hbar2_over_me, 0]]))
    return piece(width, U, mb) @ piece(a - width, 0.0, mw)


def square_zero(U=height, mb=mu_barrier, alpha=0.0, shrink=1.0):
    def f(e):
        mw = mu_well * (1 + alpha * e)
        return np.trace(square_cell(e, w_imp * shrink, U / shrink, mw, mb)) / 2
    return first_zero(f)


assert abs(square_zero(mb=mu_well, shrink=1e-3) - Ec) < 2e-5
E_width = square_zero(mb=mu_well)
E_mass = square_zero()
alpha = (1 - mu_well)**2 / gap
E_nonpar = square_zero(alpha=alpha)
E_inplane = 0.010
E_par = square_zero(U=height + E_inplane * (mu_well / mu_barrier - 1))
M = square_cell(E_mass, w_imp, height, mu_well, mu_barrier)
assert np.max(abs(M @ M + np.eye(2))) < 1e-8
c_square = np.trace(square_cell(E_mass, w_host, height, mu_well, mu_barrier)) / 2
assert abs(c_square) < 1

# ---- speed and coherence
dq = (bloch_data(Ec + h)[2] - bloch_data(Ec - h)[2]) / (2 * h)
speed = a * 1e-9 * const.e / (const.hbar * abs(dq))
tau = 1e-12
kB = const.k / const.e
window = edge_hi - edge_lo


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("well mass", mu_well, "m_e")
show("period a", a, "nm")
show("barrier height", height, "eV")
print(f"barrier thickness host, impurity: {w_host}, {w_imp} nm")
print(f"strength host, impurity: {lam_host:.3f}, {lam_imp:.3f} eV nm")
print(f"beta host, impurity: {b_host:.4f}, {b_imp:.4f}")
show("energy unit E0", E0 * 1e3, "meV")
print(f"host band: {E_low*1e3:.3f} to {E_top*1e3:.3f} meV")
show("resonance energy Ec", Ec * 1e3, "meV")
show("Ec from minimum of computed pair reflection", E_min * 1e3, "meV")
show("x = ka at Ec", x)
show("sin x / x at Ec", np.sin(x) / x)
show("host half trace at Ec", c)
show("host Bloch phase q at Ec", q, "rad")
show("s at Ec", Ec / E0)
show("band bound beta(beta - 2 beta')", b_host * (b_host - 2 * b_imp))
show("single impurity R/T at Ec", reflection_ratio(Ec, 1))
show("pair R/T at Ec", reflection_ratio(Ec, 2), digits=2)
show("pair R/T at Ec + 1 meV", reflection_ratio(Ec + d, 2))
print(f"test chain: {len(chain)} cells, {int(is_pair.sum())} pairs, {n_host} hosts")
print(f"T with flat leads at Ec, chain and hosts alone: {T_chain:.6f}, {T_host:.6f}")
print(f"T at Ec - 6 meV, chain and hosts alone: {T_off:.3e}, {T_host_off:.4f}")
show("relative modulus spread over deltas at Ec, single Bloch wave", modulus_spread, digits=2)
print(f"band proviso test: {inside} roots in bands, {outside} in gaps")
print(f"gap case strengths host, impurity: {lam_gap_host}, {lam_gap_imp} eV nm")
print(f"gap case energy, host half trace: {E_gap*1e3:.3f} meV, {c_gap:.4f}")
show("gap case amplitude decay per host cell", decay)
show("pair probability p", p)
show("impurity fraction of cells", fraction)
show("random-chain growth rate at Ec", rate_c, "per cell", 2)
show("quadratic-law localization length at 1 meV", 1 / (quadratic * d**2), "cells", 4)
print(f"sampled length at Ec -1, +1 meV: {1/mc_minus:.0f}, {1/mc_plus:.0f} cells")
print(f"weak-reflection length there: {1/weak_rate(Ec-d):.0f}, {1/weak_rate(Ec+d):.0f} cells")
print(f"sample: {n_cells} cells, {n_cells*a/1000:.1f} um")
print(f"window with length above sample: {edge_lo*1e3:.2f} to {edge_hi*1e3:.2f} meV")
show("window width", window * 1e3, "meV", 3)
print(f"sampled length at window edges: {1/mc_lo:.0f}, {1/mc_hi:.0f} cells")
show("sampled length at Ec - 6 meV", 1 / mc_far, "cells", 3)
show("sampled length at Ec, impurities unpaired", 1 / mc_single, "cells", 3)
show("zero-trace energy, square barriers, equal mass", E_width * 1e3, "meV")
print(f"same with barrier mass {mu_barrier} m_e: {E_mass*1e3:.3f} meV")
show("host half trace there", c_square)
print(f"further shift, nonparabolic well (gap {gap} eV): {(E_nonpar-E_mass)*1e3:.3f} meV")
print(f"shift at constant masses, in-plane energy {E_inplane*1e3:.0f} meV: {(E_par-E_mass)*1e3:.3f} meV")
show("assumed rms thickness error", w_error, "nm")
print(f"delta-comb length at Ec from it, formula and sampled: {1/rough_formula:.0f}, {1/mc_rough:.0f} cells")
show("host group speed at Ec", speed, "m/s", 3)
print(f"path in pure host in assumed coherence time {tau*1e12:.0f} ps: {speed*tau*1e9:.0f} nm")
show("level broadening hbar/tau", const.hbar / tau / const.e * 1e3, "meV", 3)
print(f"kT at 4, 77, 300 K: {4*kB*1e3:.3f}, {77*kB*1e3:.2f}, {300*kB*1e3:.1f} meV")
show("field dropping the window width over sample", window / (n_cells * a * 1e-7), "V/cm", 3)
print("done: every assertion held")
```

It prints:

```
well mass: 0.067 m_e
period a: 10 nm
barrier height: 0.25 eV
barrier thickness host, impurity: 0.8, 1.6 nm
strength host, impurity: 0.200, 0.400 eV nm
beta host, impurity: 1.7585, 3.5171
energy unit E0: 5.6865 meV
host band: 15.301 to 56.124 meV
resonance energy Ec: 36.109 meV
Ec from minimum of computed pair reflection: 36.109 meV
x = ka at Ec: 2.5199
sin x / x at Ec: 0.23113
host half trace at Ec: -0.40645
host Bloch phase q at Ec: 1.9894 rad
s at Ec: 6.3499
band bound beta(beta - 2 beta'): -9.2774
single impurity R/T at Ec: 0.19789
pair R/T at Ec: 3.9e-28
pair R/T at Ec + 1 meV: 0.0035761
test chain: 198 cells, 40 pairs, 118 hosts
T with flat leads at Ec, chain and hosts alone: 0.744110, 0.744110
T at Ec - 6 meV, chain and hosts alone: 1.293e-03, 0.6996
relative modulus spread over deltas at Ec, single Bloch wave: 5.7e-12
band proviso test: 229 roots in bands, 91 in gaps
gap case strengths host, impurity: 0.6, 0.1 eV nm
gap case energy, host half trace: 22.459 meV, 2.0230
gap case amplitude decay per host cell: 1.3301
pair probability p: 0.3
impurity fraction of cells: 0.46154
random-chain growth rate at Ec: 3.5e-06 per cell
quadratic-law localization length at 1 meV: 1513 cells
sampled length at Ec -1, +1 meV: 1482, 1624 cells
weak-reflection length there: 1456, 1629 cells
sample: 200 cells, 2.0 um
window with length above sample: 33.43 to 39.46 meV
window width: 6.03 meV
sampled length at window edges: 203, 202 cells
sampled length at Ec - 6 meV: 39.5 cells
sampled length at Ec, impurities unpaired: 46.4 cells
zero-trace energy, square barriers, equal mass: 38.734 meV
same with barrier mass 0.092 m_e: 36.883 meV
host half trace there: -0.47644
further shift, nonparabolic well (gap 1.5 eV): -0.357 meV
shift at constant masses, in-plane energy 10 meV: -0.147 meV
assumed rms thickness error: 0.1 nm
delta-comb length at Ec from it, formula and sampled: 647, 652 cells
host group speed at Ec: 3.03e+05 m/s
path in pure host in assumed coherence time 1 ps: 303 nm
level broadening hbar/tau: 0.658 meV
kT at 4, 77, 300 K: 0.345, 6.64, 25.9 meV
field dropping the window width over sample: 30.2 V/cm
done: every assertion held
```
